# Minimum-norm correction of noisy cubic force constants under joint symmetry constraints: a numerical check

```python
"""Joint minimum-norm correction of noisy cubic force constants.

Result under test: the nearest tensor obeying permutation symmetry and the
translational sum rules is  phi = B (1 - pinv(M) M) B^T phi0,  M = C B.
phi0: noisy constants Phi^{abc}(0,Rj,Rk), stored on a finite triplet support;
B: orthonormal permutation-orbit basis; C: normalized sum-rule rows.
The corrected cubic force F = -(1/2) Phi u u must obey F(u+t) = F(u).
Model: fcc crystal, Morse bonds and triangle terms. Only the bond parameters
and mass are roughly those of iridium: the triangle constant raises the
pressure derivative of the bulk modulus from 5.3 to 12.4, while values near 5
are usual for metals, so the cubic constants are not estimates for iridium.
Lengths are in angstrom and energies in eV unless a name says otherwise.
"""
import itertools
import mpmath as mp
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.sparse.csgraph import connected_components
from scipy.sparse.linalg import lsqr

rng = np.random.default_rng(20)
bond_length, depth, alpha, triangle = 2.71, 1.0, 1.6, -5.0
mass_u, step, force_noise, temperature = 192.2, 0.03, 1.0e-3, 300.0
lattice = bond_length * np.sqrt(2)

# ---------- geometry, support and permutation orbits ----------
sites = [(0, 0, 0)] + [v for v in itertools.product((-1, 0, 1), repeat=3)
                       if sum(map(abs, v)) == 2]
site_index = {v: i for i, v in enumerate(sites)}
positions = np.array(sites) * lattice / 2
n_sites = len(sites)


def difference(k, j):
    """Site number of Rk - Rj, or None outside the cutoff."""
    return site_index.get(tuple(x - y for x, y in zip(sites[k], sites[j])))


components = [(j, k, a, b, c) for j in range(n_sites) for k in range(n_sites)
              if difference(k, j) is not None
              for a, b, c in itertools.product(range(3), repeat=3)]
index = {m: i for i, m in enumerate(components)}
n_comp = len(components)
swap23 = np.array([index[k, j, a, c, b] for j, k, a, b, c in components])
swap12 = np.array([index[difference(0, j), difference(k, j), b, a, c]
                   for j, k, a, b, c in components])
inversion = np.array([index[difference(0, j), difference(0, k), a, b, c]
                      for j, k, a, b, c in components])
J, K, A, Bc, Cc = np.array(components).T
P, Q = 3 * J + Bc, 3 * K + Cc
rows = np.arange(n_comp)
graph = sp.csr_matrix((np.ones(2 * n_comp),
                       (np.r_[rows, rows], np.r_[swap12, swap23])),
                      shape=(n_comp, n_comp))
n_orbits, label = connected_components(graph, directed=False)
orbit_size = np.bincount(label)
B = sp.csr_matrix((1 / np.sqrt(orbit_size[label]), (rows, label)),
                  shape=(n_comp, n_orbits))
sum_row = ((J * 3 + A) * 3 + Bc) * 3 + Cc
row_count = np.bincount(sum_row)
C = sp.csr_matrix((1 / np.sqrt(row_count[sum_row]), (sum_row, rows)),
                  shape=(27 * n_sites, n_comp))
_, singular, right = np.linalg.svd((C @ B).toarray(), full_matrices=False)
rank = int(np.sum(singular > 1e-9))
right = right[:rank]
n_free = n_orbits - rank


def symmetrize(phi):
    return B @ (B.T @ phi)


def sum_only(phi):
    return phi - C.T @ (C @ phi)


def project(phi):
    y = B.T @ phi
    return B @ (y - right.T @ (right @ y))


def sum_violation(phi):
    return np.max(np.abs(np.bincount(sum_row, weights=phi)))


def perm_violation(phi):
    return max(np.max(np.abs(phi - phi[s])) for s in (swap12, swap23))


def dense(phi):
    full = np.zeros((3 * n_sites, 3 * n_sites, 3))
    full[P, Q, A] = phi
    return full


def rms(phi):
    return np.linalg.norm(phi) / np.sqrt(phi.size)


# ---------- model: analytic cubic tensor and forces on the home atom ----------
def morse(order, r):
    """Derivative of the Morse energy of the given order."""
    z = np.exp(-alpha * (r - bond_length))
    return depth * (-alpha) ** order * (2.0 ** order * z * z - 2 * z)


def bond_tensor(vector):
    r = np.linalg.norm(vector)
    n, eye = vector / r, np.eye(3)
    nnn = np.einsum('a,b,c->abc', n, n, n)
    mixed = (np.einsum('ab,c->abc', eye, n) + np.einsum('ac,b->abc', eye, n)
             + np.einsum('bc,a->abc', eye, n))
    return morse(3, r) * nnn + (morse(2, r) / r - morse(1, r) / r**2) * (
        mixed - 3 * nnn)


triangles = [(j, k) for j in range(1, n_sites) for k in range(j + 1, n_sites)
             if difference(k, j) is not None]


def stretch_gradient(i, j):
    g = np.zeros((n_sites, 3))
    n = (positions[j] - positions[i]) / bond_length
    g[i], g[j] = -n, n
    return g.ravel()


true_full = np.zeros((3 * n_sites, 3 * n_sites, 3))
for j in range(1, n_sites):
    T = bond_tensor(positions[j])
    for (p, s), (q, t) in itertools.product(((0, -1), (j, 1)), repeat=2):
        true_full[3*p:3*p+3, 3*q:3*q+3] -= s * t * T
for j, k in triangles:
    grads = [stretch_gradient(0, j), stretch_gradient(0, k),
             stretch_gradient(j, k)]
    for x, y, z in itertools.permutations(grads):
        true_full += triangle * np.einsum('p,q,a->pqa', x, y, z[:3])
truth = true_full[P, Q, A]
assert np.allclose(dense(truth), true_full, atol=1e-11)


def home_force(displacement):
    x = positions + displacement
    rel = x - x[:, :1]
    length = np.linalg.norm(rel[:, 1:], axis=2)
    n = rel[:, 1:] / length[..., None]
    force = np.sum(morse(1, length)[..., None] * n, axis=1)
    s = length - bond_length
    for j, k in triangles:
        far = np.linalg.norm(x[:, k] - x[:, j], axis=1) - bond_length
        force += triangle * far[:, None] * (
            n[:, j-1] * s[:, k-1, None] + n[:, k-1] * s[:, j-1, None])
    return force


def measured_constants(h, noise):
    move = h * np.eye(3 * n_sites)
    total = 0
    for s, t in itertools.product((1, -1), repeat=2):
        u = (s * move[:, None] + t * move[None]).reshape(-1, n_sites, 3)
        f = home_force(u)
        total = total - s * t * (f + noise * rng.normal(size=f.shape))
    full = total.reshape(3 * n_sites, 3 * n_sites, 3) / (4 * h * h)
    return full[P, Q, A]


assert np.max(np.abs(measured_constants(1e-3, 0) - truth)) < 1e-3
bias = measured_constants(step, 0) - truth
half_bias = measured_constants(step / 2, 0) - truth
assert abs(rms(bias) / rms(half_bias) - 4) < 0.1
assert sum_violation(truth) < 1e-10 and perm_violation(truth) < 1e-10

# ---------- projection and its independent checks ----------
raw = measured_constants(step, force_noise)
raw_sym = symmetrize(raw)
fixed = project(raw)
assert sum_violation(fixed) < 1e-10 and perm_violation(fixed) < 1e-10
identity = sp.identity(n_comp, format='csr')
constraints = sp.vstack([identity - identity[swap12],
                         identity - identity[swap23], C]).tocsr()
change = lsqr(constraints, constraints @ raw, atol=1e-13, btol=1e-13,
              iter_lim=5000)[0]
lsqr_gap = np.max(np.abs(raw - change - fixed))
assert lsqr_gap < 1e-7
assert rms(fixed - truth) < rms(raw - truth)

# One pass of separate corrections, then repeated alternation.
sum_last, perm_last = sum_only(raw_sym), symmetrize(sum_only(raw))
assert perm_violation(sum_last) > 1e-2 and sum_violation(perm_last) > 1e-2
contraction = 1 - singular[rank - 1] ** 2
x, cycles = raw_sym.copy(), 0
start = error = np.linalg.norm(x - fixed)
while error > 1e-8 * start and cycles < 5000:
    previous = error
    x = symmetrize(sum_only(x))
    error = np.linalg.norm(x - fixed)
    cycles += 1
measured_contraction = error / previous
assert error <= 1e-8 * start
assert 0.95 * contraction < measured_contraction < contraction * (1 + 1e-4)

# White noise: surviving variance is the fraction of free directions.
white = rng.normal(size=(n_comp, 400))
survival = np.sum(project(white) ** 2) / white.size
assert abs(survival / (n_free / n_comp) - 1) < 0.03

# No cutoff: closed projector for three atoms in two dimensions.
n = 6
uniform = np.kron(np.ones((3, 1)), np.eye(2)) / np.sqrt(3)
keep = np.eye(n) - uniform @ uniform.T
T = rng.normal(size=(n, n, n))
S = sum(T.transpose(p) for p in itertools.permutations(range(3))) / 6
closed = np.einsum('ai,bj,ck,ijk->abc', keep, keep, keep, S, optimize=True)
order = np.arange(n**3).reshape(n, n, n)
unit = np.eye(n**3)
full_constraints = np.vstack([unit - unit[order.transpose(1, 0, 2).ravel()],
                              unit - unit[order.transpose(0, 2, 1).ravel()],
                              np.kron(np.eye(n * n), uniform.T)])
general = T.ravel() - np.linalg.pinv(full_constraints) @ (
    full_constraints @ T.ravel())
assert np.allclose(general, closed.ravel(), atol=1e-10)

# ---------- cubic forces in a periodic cell ----------
atoms = [v for v in itertools.product(range(4), repeat=3) if sum(v) % 2 == 0]
atom_index = {v: i for i, v in enumerate(atoms)}
neighbours = np.array([[atom_index[tuple((x + y) % 4 for x, y in zip(v, s))]
                        for s in sites] for v in atoms])


def cubic_force(phi, u):
    local = u[neighbours].reshape(len(atoms), -1)
    return -0.5 * np.einsum('pqa,np,nq->na', dense(phi), local, local,
                            optimize=True)


def cubic_energy(phi, u):
    return -np.sum(u * cubic_force(phi, u)) / 3


def largest(vectors):
    return np.max(np.linalg.norm(vectors, axis=1))


shift = 0.1 * np.array([1, 2, 3]) / np.sqrt(14)
rigid = np.tile(shift, (len(atoms), 1))
u = rng.normal(scale=0.05, size=(len(atoms), 3))
direction = rng.normal(size=u.shape)


def shift_change(phi):
    return largest(cubic_force(phi, u + rigid) - cubic_force(phi, u))


def gradient_mismatch(phi):
    h = 0.01
    e = [cubic_energy(phi, u + m * h * direction) for m in (1, -1, 2, -2)]
    slope = (8 * (e[0] - e[1]) - (e[2] - e[3])) / (12 * h)
    work = -np.sum(cubic_force(phi, u) * direction)
    return abs(slope - work) / abs(work)


uniform_raw = largest(cubic_force(raw, rigid))
uniform_fixed = largest(cubic_force(fixed, rigid))
assert uniform_fixed < 1e-12 and shift_change(fixed) < 1e-12
assert np.linalg.norm(cubic_force(fixed, u).sum(axis=0)) < 1e-11
assert gradient_mismatch(fixed) < 1e-8
assert gradient_mismatch(sum_last) > 1e-5
odd = 0.5 * (raw_sym - raw_sym[inversion])
uniform_odd = largest(cubic_force(odd, rigid))
assert uniform_odd < 1e-12 and shift_change(odd) > 1e-4

# ---------- phonons and the soft acoustic vertex ----------
stiffness = morse(2, bond_length)
unit_bonds = positions[1:] / bond_length
mass = mass_u * const.atomic_mass
stiffness_si = stiffness * const.e / const.angstrom**2


def phonons(q):
    weight = 2 * np.sin(positions[1:] @ q / 2) ** 2
    matrix = np.einsum('j,ja,jb->ab', weight, unit_bonds, unit_bonds)
    value, vector = np.linalg.eigh(matrix)
    return np.sqrt(value * stiffness_si / mass), vector


q_unit = 2 * np.pi / lattice
hard_q = q_unit * np.array([0.5, 0.3, 0.1])
soft_direction = np.array([1, 2, 3]) / np.sqrt(14)


def vertex(phi, fraction, first=2, second=2):
    """Three-phonon coupling times sqrt(number of cells), in meV."""
    q = fraction * q_unit * soft_direction
    modes = [phonons(-hard_q - q), phonons(hard_q), phonons(q)]
    branches = (first, second, 2)
    e = [m[1][:, b] for m, b in zip(modes, branches)]
    size = [np.sqrt(const.hbar / (2 * mass * m[0][b])) / const.angstrom
            for m, b in zip(modes, branches)]
    left = np.outer(np.exp(1j * positions @ hard_q), e[1]).ravel()
    right_leg = np.outer(np.exp(1j * positions @ q), e[2]).ravel()
    bare = np.einsum('pqa,p,q,a->', dense(phi), left, right_leg, e[0],
                     optimize=True)
    return 1e3 * abs(bare) * np.prod(size)


def soft_power(phi, **branches):
    return np.log10(vertex(phi, 1e-4, **branches)
                    / vertex(phi, 1e-5, **branches))


power_raw, power_fixed = soft_power(raw_sym), soft_power(fixed)
power_odd_same = soft_power(odd)
power_odd_mixed = soft_power(odd, first=2, second=1)
assert abs(power_raw + 0.5) < 0.03 and abs(power_fixed - 0.5) < 0.03
assert abs(power_odd_same - 0.5) < 0.03
assert abs(power_odd_mixed + 0.5) < 0.03

# ---------- sizes of neglected effects ----------


def bond_fluctuation(mesh):
    grid = (np.arange(mesh) + 0.5) * 2 * q_unit / mesh
    w = np.array([phonons(np.array(q))[0]
                  for q in itertools.product(grid, repeat=3)])
    quantum = const.hbar * w / 2
    energy = quantum / np.tanh(quantum / (const.k * temperature))
    return np.sqrt(energy.sum(axis=1).mean() / const.e / (6 * stiffness))


stretch, coarse_stretch = bond_fluctuation(12), bond_fluctuation(8)
fourth = float(mp.diff(lambda r: depth * (mp.e**(-2*alpha*(r-bond_length))
                       - 2*mp.e**(-alpha*(r-bond_length))), bond_length, 4))
assert abs(fourth / morse(4, bond_length) - 1) < 1e-6
quartic_ratio = abs(fourth * stretch / (3 * morse(3, bond_length)))
second_ratio = (np.linalg.norm(bond_tensor(np.array([lattice, 0, 0])))
                / np.linalg.norm(bond_tensor(positions[1])))


def point_group_average(phi):
    full, total, count = dense(phi), 0, 0
    for perm in itertools.permutations(range(3)):
        for signs in itertools.product((1, -1), repeat=3):
            O = np.diag(signs) @ np.eye(3, dtype=int)[list(perm)]
            G = np.zeros((3 * n_sites, 3 * n_sites))
            for j, v in enumerate(sites):
                i = site_index[tuple(int(z) for z in O @ np.array(v))]
                G[3*i:3*i+3, 3*j:3*j+3] = O
            total = total + np.einsum('pr,qs,ab,rsb->pqa', G, G, O, full,
                                      optimize=True)
            count += 1
    return (total / count)[P, Q, A]


assert np.allclose(point_group_average(truth), truth, atol=1e-10)
averaged = point_group_average(fixed)
assert np.allclose(project(averaged), averaged, atol=1e-10)

harmonic = np.zeros((n_sites, 3, 3))
harmonic[1:] = -stiffness * np.einsum('ja,jb->jab', unit_bonds, unit_bonds)
harmonic[0] = -harmonic[1:].sum(axis=0)


def rotation_violation(phi):
    full, residual, scale = dense(phi), 0.0, 0.0
    for a, b in ((0, 1), (1, 2), (2, 0)):
        W = np.zeros((3, 3))
        W[a, b], W[b, a] = -1, 1
        response = np.einsum('pqa,q->pa', full, (positions @ W.T).ravel())
        response = response.reshape(n_sites, 3, 3).transpose(0, 2, 1)
        expected = W @ harmonic - harmonic @ W
        residual += np.sum((response - expected) ** 2)
        scale += np.sum(expected ** 2)
    return np.sqrt(residual / scale)


assert rotation_violation(truth) < 1e-10


def energy_per_atom(volume):
    return 6 * morse(0, (np.sqrt(2) * volume) ** (1 / 3))


volume = bond_length**3 / np.sqrt(2)
dv = 1e-3 * volume
bulk = volume * (energy_per_atom(volume + dv) + energy_per_atom(volume - dv)
                 - 2 * energy_per_atom(volume)) / dv**2
bulk_gpa = bulk * const.e / const.angstrom**3 / 1e9
top_mev = 1e3 * const.hbar * phonons(q_unit * np.array([1., 0, 0]))[0][2] / const.e
hartree = const.value('Hartree energy in eV')
bohr = const.value('Bohr radius') / const.angstrom


def show(name, value, unit=''):
    print(f'{name}: {value:.5g} {unit}'.rstrip())


show('Neighbour distance', bond_length, 'angstrom')
show('Morse depth', depth, 'eV')
show('Morse alpha', alpha, '1/angstrom')
show('Triangle constant', triangle, 'eV/angstrom^3')
show('Atomic mass', mass_u, 'u')
show('Bond stiffness', stiffness, 'eV/angstrom^2')
show('Bond third derivative', morse(3, bond_length), 'eV/angstrom^3')
show('Model bulk modulus', bulk_gpa, 'GPa')
show('LA phonon energy at X', top_mev, 'meV')
show('Displacement step', step, 'angstrom')
show('Force noise', force_noise, 'eV/angstrom')
show('Expected entry noise', force_noise / (2 * step**2), 'eV/angstrom^3')
print(f'Triplets, components: {n_comp // 27}, {n_comp}')
print(f'Orbits, sum-rule rows: {n_orbits}, {C.shape[0]}')
print(f'Independent sum rules, free constants: {rank}, {n_free}')
show('RMS true constant', rms(truth), 'eV/angstrom^3')
show('RMS error, raw', rms(raw - truth), 'eV/angstrom^3')
show('RMS error, permutation only', rms(raw_sym - truth), 'eV/angstrom^3')
show('RMS error, corrected', rms(fixed - truth), 'eV/angstrom^3')
show('Same corrected error', rms(fixed - truth) * bohr**3 / hartree,
     'hartree/bohr^3')
show('White-noise RMS factor, predicted', np.sqrt(n_free / n_comp))
show('White-noise RMS factor, sampled', np.sqrt(survival))
show('Largest sum violation, raw', sum_violation(raw), 'eV/angstrom^3')
show('Largest permutation violation, raw', perm_violation(raw), 'eV/angstrom^3')
show('Largest sum violation, corrected', sum_violation(fixed), 'eV/angstrom^3')
show('Permutation violation, corrected', perm_violation(fixed), 'eV/angstrom^3')
show('Permutation left if sum fixed last', perm_violation(sum_last),
     'eV/angstrom^3')
show('Sum left if permutation fixed last', sum_violation(perm_last),
     'eV/angstrom^3')
show('Largest LSQR difference', lsqr_gap, 'eV/angstrom^3')
print(f'Alternating cycles to 1e-8 of initial error: {cycles}')
print(f'Cycle factor, predicted and measured: {contraction:.5f}, '
      f'{measured_contraction:.5f}')
show('Uniform displacement', np.linalg.norm(shift), 'angstrom')
show('Uniform cubic force, raw', uniform_raw, 'eV/angstrom')
show('Uniform cubic force, corrected', uniform_fixed, 'eV/angstrom')
show('Uniform cubic force, inversion-odd', uniform_odd, 'eV/angstrom')
show('Force change on shift, permutation only', shift_change(raw_sym),
     'eV/angstrom')
show('Force change on shift, inversion-odd', shift_change(odd), 'eV/angstrom')
show('Force change on shift, corrected', shift_change(fixed), 'eV/angstrom')
show('Relative gradient mismatch, sum last', gradient_mismatch(sum_last))
print('Vertex*sqrt(cells), meV: permutation only, corrected, true')
for fraction in (1e-1, 1e-2, 1e-3):
    values = [vertex(p, fraction) for p in (raw_sym, fixed, truth)]
    print(f'  q={fraction:g} (2pi/a): ' + ', '.join(f'{v:.4g}' for v in values))
print(f'Soft powers, permutation only and corrected: {power_raw:.3f}, '
      f'{power_fixed:.3f}')
print(f'Inversion-odd powers, same and mixed branch: {power_odd_same:.3f}, '
      f'{power_odd_mixed:.3f}')
show('RMS finite-difference bias', rms(bias), 'eV/angstrom^3')
show('Second/first-neighbour bond tensor norm', second_ratio)
show('RMS bond stretch at 300 K', stretch, 'angstrom')
show('Stretch shift, mesh 8 to 12', stretch - coarse_stretch, 'angstrom')
show('Quartic/cubic bond force at that stretch', quartic_ratio)
show('RMS error after point-group average', rms(averaged - truth),
     'eV/angstrom^3')
print(f'Relative rotation violation, corrected and averaged: '
      f'{rotation_violation(fixed):.4g}, {rotation_violation(averaged):.4g}')
print('checks complete')
```

It prints:

```
Neighbour distance: 2.71 angstrom
Morse depth: 1 eV
Morse alpha: 1.6 1/angstrom
Triangle constant: -5 eV/angstrom^3
Atomic mass: 192.2 u
Bond stiffness: 5.12 eV/angstrom^2
Bond third derivative: -24.576 eV/angstrom^3
Model bulk modulus: 285.39 GPa
LA phonon energy at X: 29.847 meV
Displacement step: 0.03 angstrom
Force noise: 0.001 eV/angstrom
Expected entry noise: 0.55556 eV/angstrom^3
Triplets, components: 85, 2295
Orbits, sum-rule rows: 442, 351
Independent sum rules, free constants: 169, 273
RMS true constant: 5.0956 eV/angstrom^3
RMS error, raw: 0.56852 eV/angstrom^3
RMS error, permutation only: 0.25608 eV/angstrom^3
RMS error, corrected: 0.20347 eV/angstrom^3
Same corrected error: 0.001108 hartree/bohr^3
White-noise RMS factor, predicted: 0.3449
White-noise RMS factor, sampled: 0.34406
Largest sum violation, raw: 4.8741 eV/angstrom^3
Largest permutation violation, raw: 2.8142 eV/angstrom^3
Largest sum violation, corrected: 8.3045e-14 eV/angstrom^3
Permutation violation, corrected: 0 eV/angstrom^3
Permutation left if sum fixed last: 0.4065 eV/angstrom^3
Sum left if permutation fixed last: 1.5622 eV/angstrom^3
Largest LSQR difference: 4.7451e-13 eV/angstrom^3
Alternating cycles to 1e-8 of initial error: 69
Cycle factor, predicted and measured: 0.77778, 0.77777
Uniform displacement: 0.1 angstrom
Uniform cubic force, raw: 0.013982 eV/angstrom
Uniform cubic force, corrected: 3.3438e-16 eV/angstrom
Uniform cubic force, inversion-odd: 8.4503e-18 eV/angstrom
Force change on shift, permutation only: 0.086572 eV/angstrom
Force change on shift, inversion-odd: 0.039582 eV/angstrom
Force change on shift, corrected: 3.0337e-15 eV/angstrom
Relative gradient mismatch, sum last: 0.0040886
Vertex*sqrt(cells), meV: permutation only, corrected, true
  q=0.1 (2pi/a): 0.6615, 0.6542, 0.6653
  q=0.01 (2pi/a): 0.3058, 0.2065, 0.2098
  q=0.001 (2pi/a): 0.7072, 0.06529, 0.06632
Soft powers, permutation only and corrected: -0.500, 0.500
Inversion-odd powers, same and mixed branch: 0.500, -0.508
RMS finite-difference bias: 0.0042942 eV/angstrom^3
Second/first-neighbour bond tensor norm: 0.025277
RMS bond stretch at 300 K: 0.051603 angstrom
Stretch shift, mesh 8 to 12: 0 angstrom
Quartic/cubic bond force at that stretch: 0.064218
RMS error after point-group average: 0.050731 eV/angstrom^3
Relative rotation violation, corrected and averaged: 0.561, 0.07404
checks complete
```
